# Longitudinal X Phonons in a Nearest-Neighbour Zinc-Blende Crystal

## Problem

A zinc-blende crystal has cubic lattice constant \(a\) and two sublattices, A and B, with atomic masses \(M_A\) and \(M_B\). Each atom is joined to its four nearest neighbours by harmonic bonds. A bond resists relative displacement along its own direction with force constant \(k_r\), and relative displacement across it with force constant \(k_t\). There are no other forces.

Consider the two longitudinal phonons at the zone-boundary point X, \(\mathbf q=(2\pi/a)(1,0,0)\), where every atom moves along \(x\). Find their frequencies and displacement patterns. Which atoms move in the acoustic mode, and which in the optical mode? Evaluate the result for GaAs and InP. Phonons at X carry electrons between the \(\Gamma\) and X valleys of such materials, and from one X valley to another.

## A tempting solution

At long wavelength the two atoms of a cell move together in an acoustic mode. In an optical mode they move oppositely, with their centre of mass at rest. Suppose these patterns also hold at X:

\[
\text{acoustic: } u_A=u_B,\qquad\qquad \text{optical: } M_Au_A+M_Bu_B=0 .
\]

The frequencies then follow from an energy balance. At X the displacement changes sign every \(a/2\) along \(x\), so successive A planes move by \(+u_A,-u_A,\dots\) and successive B planes by \(+u_B,-u_B,\dots\). A B plane lies midway between two A planes. Each B atom therefore has two neighbours displaced by \(+u_A\) and two by \(-u_A\). Let \(\alpha\) be the force constant of one bond for relative motion along \(x\). The potential energy per cell is

\[
V=\tfrac12\alpha\left[2(u_B-u_A)^2+2(u_B+u_A)^2\right]=\tfrac12\,4\alpha\,(u_A^2+u_B^2).
\]

The peak kinetic energy per cell is \(\tfrac12\omega^2(M_Au_A^2+M_Bu_B^2)\). Equating the two gives

\[
\omega^2=\frac{4\alpha\,(u_A^2+u_B^2)}{M_Au_A^2+M_Bu_B^2}.
\]

With \(u_A=u_B\) this becomes

\[
\omega_{\rm ac}^2=\frac{8\alpha}{M_A+M_B}.
\]

With \(u_A=M_B\) and \(u_B=-M_A\), in arbitrary units, the denominator is \(M_AM_B(M_A+M_B)\), so

\[
\omega_{\rm op}^2=\frac{4\alpha\,(M_A^2+M_B^2)}{M_AM_B(M_A+M_B)} .
\]

The conclusion would be that both atoms move in both modes.

## Where it fails

The potential energy above is correct. The fault is the assumed pattern. Equating peak energies gives a frequency only if the pattern is a normal mode, which means that all atoms must oscillate at one common frequency.

The forces show that they do not. From \(V\), the force on an A atom is \(-4\alpha u_A\) and the force on a B atom is \(-4\alpha u_B\). Neither depends on the other sublattice. An A atom therefore oscillates with \(\omega^2=4\alpha/M_A\) and a B atom with \(\omega^2=4\alpha/M_B\). If the masses differ, a pattern in which both move falls out of step and is not a normal mode.

The long-wavelength patterns rely on a coupling between the sublattices, and this coupling has disappeared at X. What remains is to derive it for all \(q\) along the line from \(\Gamma\) to X. That also shows that transverse motion does not interfere, and it settles which mode at X belongs to the acoustic branch.

## Solution

**The bond tensor.** The four bonds of an A atom point to B atoms at \((a/4)\mathbf s\), with

\[
\mathbf s=(1,1,1),\ (1,-1,-1),\ (-1,1,-1),\ (-1,-1,1).
\]

The unit vector along a bond is \(\mathbf n=\mathbf s/\sqrt3\). The energy of a bond is \(\tfrac12(\mathbf u_B-\mathbf u_A)^{T}\,T\,(\mathbf u_B-\mathbf u_A)\), where

\[
T=k_r\,\mathbf n\mathbf n^{T}+k_t(1-\mathbf n\mathbf n^{T}).
\]

Since \(n_i^2=1/3\) and \(n_in_j=s_is_j/3\), the elements are

\[
T_{ii}=\frac{k_r+2k_t}{3}\equiv\alpha,\qquad
T_{ij}=\beta\,s_is_j\ (i\ne j),\qquad \beta\equiv\frac{k_r-k_t}{3}.
\]

In the order of the bonds listed above, the sign products are

\[
s_xs_y:\ +,-,-,+\qquad s_xs_z:\ +,-,+,-\qquad s_ys_z:\ +,+,-,-.
\]

Each set sums to zero, so \(\sum_{\mathbf s}T=4\alpha\) times the unit matrix. This is the restoring constant of one atom when all the others are held still, and it is the same for A and B.

**Equations of motion.** Let an atom at \(\mathbf r\) on sublattice A or B have displacement \(\mathbf u_{A,B}\,e^{i(\mathbf q\cdot\mathbf r-\omega t)}\), with \(\mathbf q\) along \(x\). Define \(\theta=qa/4\), which runs from 0 at \(\Gamma\) to \(\pi/2\) at X. A neighbour at \((a/4)\mathbf s\) carries the relative phase \(e^{i\theta s_x}\), so for an A atom

\[
M_A\omega^2\mathbf u_A=4\alpha\,\mathbf u_A-\Big[\sum_{\mathbf s}T\,e^{i\theta s_x}\Big]\mathbf u_B .
\]

Two bonds have \(s_x=+1\) and two have \(s_x=-1\). The elements of the bracket are

\[
\begin{aligned}
xx:&\quad \alpha(2e^{i\theta}+2e^{-i\theta})=4\alpha\cos\theta,\\
xy:&\quad \beta(e^{i\theta}-e^{i\theta}-e^{-i\theta}+e^{-i\theta})=0,\\
xz:&\quad \beta(e^{i\theta}-e^{i\theta}+e^{-i\theta}-e^{-i\theta})=0,\\
yz:&\quad \beta(2e^{i\theta}-2e^{-i\theta})=4i\beta\sin\theta .
\end{aligned}
\]

Longitudinal motion thus separates from transverse motion along the whole line. For a B atom the bonds point along \(-\mathbf s\), which replaces the bracket by its complex conjugate and leaves the \(xx\) element unchanged. The longitudinal equations are

\[
(4\alpha-M_A\omega^2)u_A=4\alpha\cos\theta\,u_B,\qquad
(4\alpha-M_B\omega^2)u_B=4\alpha\cos\theta\,u_A .
\]

**The modes at X.** Here \(\cos\theta=0\) and the right-hand sides vanish. For \(M_A\neq M_B\) the solutions are

\[
\omega^2=\frac{4\alpha}{M_A}\ \ (u_B=0),\qquad\qquad \omega^2=\frac{4\alpha}{M_B}\ \ (u_A=0).
\]

Each longitudinal mode moves one sublattice and leaves the other at rest. A resting B atom feels \(2\alpha u\) from the A plane on one side and \(-2\alpha u\) from the plane on the other. The sideways forces on it also cancel. A neighbour's displacement is \(s_xu\), so the \(y\) force is \(\beta u\sum s_x^2s_y=\beta u\sum s_y=0\), and likewise for \(z\).

**Which mode is acoustic.** Multiplying the two longitudinal equations together gives

\[
M_AM_B\,\omega^4-4\alpha(M_A+M_B)\,\omega^2+16\alpha^2\sin^2\theta=0 ,
\]

where \(1-\cos^2\theta=\sin^2\theta\) was used. With \(S=1/M_A+1/M_B\), the roots are

\[
\omega_\pm^2=2\alpha\left[S\pm\sqrt{S^2-\frac{4\sin^2\theta}{M_AM_B}}\,\right].
\]

At small \(\theta\), the expansion \(S-\sqrt{S^2-\epsilon}\approx\epsilon/2S\) gives the lower root

\[
\omega_-^2\approx\frac{4\alpha\theta^2}{M_A+M_B},\qquad
\frac{\omega_-}{q}=\frac a2\sqrt{\frac{\alpha}{M_A+M_B}} .
\]

This is sound, and the equations of motion give \(u_A\approx u_B\) there. The lower branch is the longitudinal acoustic branch, LA, and the upper one is the longitudinal optical branch, LO. The quantity under the root can be rewritten as

\[
S^2-\frac{4\sin^2\theta}{M_AM_B}=\left(\frac1{M_A}-\frac1{M_B}\right)^2+\frac{4\cos^2\theta}{M_AM_B}.
\]

For unequal masses this is positive everywhere, so the branches never meet and the labels can be followed to X. The lower frequency there belongs to the larger mass. In this model, therefore, **the heavier atom moves in LA(X), and the lighter atom moves in LO(X)**.

## How the pattern changes on approach to X

Let \(M_h\) and \(M_l\) be the heavier and lighter masses, and \(\Delta M=M_h-M_l\). In the mass-weighted amplitudes \(e=\sqrt M\,u\), whose squares are proportional to the kinetic energies, the longitudinal problem is a common constant plus the matrix

\[
\begin{pmatrix}-\delta&-c\\-c&\delta\end{pmatrix},\qquad
\delta=\frac{2\alpha\,\Delta M}{M_hM_l},\qquad c=\frac{4\alpha\cos\theta}{\sqrt{M_hM_l}} .
\]

Its lower eigenvalue is \(-\rho\), with \(\rho=\sqrt{\delta^2+c^2}\). The first row gives \(e_l/e_h=(\rho-\delta)/c\). Using \(c^2=(\rho-\delta)(\rho+\delta)\), the heavy atom's share of the LA kinetic energy is

\[
p_h=\frac{c^2}{c^2+(\rho-\delta)^2}=\frac{\rho+\delta}{2\rho}
=\frac12\left[1+\frac{\Delta M}{\sqrt{\Delta M^2+4M_hM_l\cos^2\theta}}\right].
\]

For unequal masses the share reaches one only where \(\cos\theta=0\), at X itself. The pattern is nearly pure as long as \(2\sqrt{M_hM_l}\cos\theta\) is much smaller than \(\Delta M\), which is a narrow range of \(q\) when the masses are close.

For equal masses, as in Si or Ge, \(p_h=\tfrac12\) at every \(q\) before X. At X the two modes are degenerate. One may then choose patterns that move a single sublattice, but any combination of them is equally a normal mode.

Transverse modes behave differently. At X their diagonal coupling \(4\alpha\cos\theta\) also vanishes, but the \(yz\) element \(4i\beta\) survives. The \(y\) motion of A is tied to the \(z\) motion of B:

\[
(4\alpha-M_A\omega^2)(4\alpha-M_B\omega^2)=16\beta^2 .
\]

For \(\beta\ne0\) neither factor can vanish, so both atoms move. The one-sublattice result belongs to the longitudinal modes.

## What survives beyond nearest neighbours

The one-sublattice property follows from symmetry. Put an A atom at the origin and apply \((x,y,z)\to(-x,z,-y)\), which permutes the four bonds and is a symmetry of the crystal. At X the longitudinal patterns are

\[
\text{A sites: } u_x=u\cos(2\pi x/a),\qquad \text{B sites: } u_x=v\sin(2\pi x/a).
\]

The operation reverses \(u_x\) and moves it from \(x\) to \(-x\). The cosine is even, so the A pattern is multiplied by \(-1\). The sine is odd, so the B pattern is multiplied by \(+1\). A harmonic energy that respects the symmetry cannot contain the product \(uv\). Applying the operation twice gives a half-turn about \(x\), which reverses transverse displacements and keeps longitudinal ones, so these do not mix either. Harmonic forces of any range leave the result intact.

The assignment to heavy and light atoms has no such protection. In general \(\omega^2=K_A/M_A\) and \(K_B/M_B\), and the restoring constants \(K_A\) and \(K_B\) need not be equal. Suppose central springs \(k_2\) join second neighbours on the heavy sublattice. Of an atom's 12 such neighbours, 8 lie in adjacent planes and move oppositely, so the relative displacement is \(2u\). For these springs \(n_x^2=\tfrac12\), and the added constant is \(8\times\tfrac12\times2k_2=8k_2\). The heavy atom then has the higher frequency if

\[
\frac{4\alpha+8k_2}{M_h}>\frac{4\alpha}{M_l}
\quad\Longrightarrow\quad
k_2>\frac\alpha2\left(\frac{M_h}{M_l}-1\right).
\]

## GaAs and InP

Take the round values \(k_r=145\) N/m and \(k_t=10\) N/m for both materials, so that the comparison changes only the masses. Then \(\alpha=(145+20)/3=55\) N/m, \(\beta=(145-10)/3=45\) N/m and \(4\alpha=220\) N/m.

In GaAs the masses are 69.72 u for Ga and 74.92 u for As. For LA(X), where As moves,

\[
\omega=\sqrt{\frac{220\ \text{N/m}}{74.92\times1.6605\times10^{-27}\ \text{kg}}}=4.205\times10^{13}\ \text{s}^{-1},\qquad \hbar\omega=27.7\ \text{meV}.
\]

For LO(X), where Ga moves, the energy is larger by \(\sqrt{74.92/69.72}=1.037\), which gives 28.7 meV. In wavenumbers the two are 223 and 231 cm\(^{-1}\). At 300 K the phonon occupations are 0.52 and 0.49.

In InP the masses are 114.82 u and 30.97 u. Indium moves in LA(X) at 22.4 meV (180 cm\(^{-1}\)), and phosphorus in LO(X) at 43.1 meV (347 cm\(^{-1}\)). The occupations, 0.73 and 0.23, now differ by a factor of about three.

The tempting solution can be compared with these values. Its acoustic \(\omega^2\) exceeds the correct one by the factor \(2M_h/(M_h+M_l)\). For InP this is \(229.64/145.79=1.575\), so the energy would be \(22.36\sqrt{1.575}=28.1\) meV, which is about 26 % above the correct model value. For GaAs the factor is only 1.036 and the error about 2 %, so the energy alone would hardly reveal the wrong pattern.

The purity of the patterns also differs. At 0.95 of the way from \(\Gamma\) to X, the heavy atom holds 0.997 of the LA kinetic energy in InP but only 0.71 in GaAs. In this model, an LA phonon whose wavevector falls short of X by five per cent along this line therefore still moves mainly In in InP, while in GaAs it moves both atoms appreciably. The As share rises to 0.88 at 0.98 of the way and 0.96 at 0.99. The GaAs figure is sensitive to small extra forces: at 0.95 it becomes about 0.6 with second-neighbour springs of 1 N/m on As, and 0.88 with springs of 3 N/m on Ga. In the transverse acoustic mode at X itself, the As share is 0.52.

The model's limits matter most for GaAs. Second-neighbour springs on As stiffer than 2.05 N/m, only 3.7 % of \(\alpha\), would exchange the atoms between LA and LO. For InP the corresponding threshold is 74 N/m, larger than \(\alpha\) itself. For harmonic forces in general, the order reverses only if the ratio of restoring constants, heavy atom to light atom, exceeds the mass ratio. That ratio is 3.71 in InP but only 1.07 in GaAs. The InP assignment is therefore much less sensitive to the forces, whereas the GaAs assignment is a result of this model that needs accurate force constants to confirm.

Long-range Coulomb forces can be estimated with rigid ions of rough effective charge \(\pm2.2e\), screened by a uniform electronic permittivity of 11, at \(a=0.565\) nm. They add 9.8 N/m, or 4.4 % of \(4\alpha\), to the restoring constant. The addition is the same for both sublattices, because they have the same geometry and the charge enters squared. It raises the GaAs energies to 28.3 and 29.3 meV without changing their order. This is only a rough size. The charge and permittivity are long-wavelength values used here at the zone boundary, and rigid ions cannot show any difference that unequal polarisabilities of the two atoms would bring.

Against real GaAs, the X energies are of the right size, since measured values are roughly 30 meV. The spring model has a single optical energy at \(\Gamma\), 39.9 meV, which the Coulomb term above splits into 39.0 meV (TO) and 41.5 meV (LO). These are clearly high compared with the measured TO and LO energies, which lie on either side of roughly 35 meV, so one set of nearest-neighbour springs does not fit the whole branch. The thermal motion gives a rough check on the harmonic assumption. If every As atom oscillated independently at the LA(X) energy, its rms displacement along one axis at 300 K would be 0.0045 nm, or 1.9 % of the bond length. That understates the motion, because the softer transverse acoustic modes have larger amplitudes. With all modes of the model included, the rms displacement along one axis at 300 K is about 0.0096 nm for either atom, or 3.9 % of the bond length. This is still small, though it does not by itself give the anharmonic frequency shift. Further values are in the numerical output.

## Computed results

```
k_r = 145 N/m, k_t = 10 N/m (both materials)
alpha = 55.0 N/m, beta = 45.0 N/m, 4 alpha = 220.0 N/m
--- GaAs: M(Ga) = 69.72 u, M(As) = 74.92 u
LA(X): 27.68 meV = 223.2 cm^-1, moving atom As, share 1.000000
LO(X): 28.69 meV = 231.4 cm^-1, moving atom Ga, share 1.000000
ratio LO/LA at X = 1.0366
occupation at 300 K: LA 0.522, LO 0.492
share of As in LA at 0.95 of Gamma-X: 0.708
share of As in LA at 0.90 of Gamma-X: 0.612
share of As in LA at 0.50 of Gamma-X: 0.525
TA(X) 12.01 meV, TO(X) 38.01 meV, share of As in TA 0.522
optical energy at Gamma = 39.87 meV
k2 on As that reverses LA and LO = 2.05 N/m = 3.7 % of alpha
--- InP: M(In) = 114.82 u, M(P) = 30.97 u
LA(X): 22.36 meV = 180.3 cm^-1, moving atom In, share 1.000000
LO(X): 43.05 meV = 347.2 cm^-1, moving atom P, share 1.000000
ratio LO/LA at X = 1.9253
occupation at 300 K: LA 0.727, LO 0.233
share of In in LA at 0.95 of Gamma-X: 0.997
share of In in LA at 0.90 of Gamma-X: 0.988
share of In in LA at 0.50 of Gamma-X: 0.853
TA(X) 11.76 meV, TO(X) 47.06 meV, share of In in TA 0.826
optical energy at Gamma = 48.51 meV
k2 on In that reverses LA and LO = 74.44 N/m = 135.3 % of alpha
--- GaAs: sizes of neglected effects
a = 0.565 nm, bond length = 0.2447 nm
model LA sound speed = 4.27 km/s
effective charge = 2.2 e, electronic permittivity = 11
Coulomb lattice sum at X = 17.34 /a^3 (3D sum 17.33)
Coulomb constant, each sublattice = 9.76 N/m = 4.4 % of 4 alpha
with Coulomb term: LA 28.29 meV, LO 29.32 meV
rms displacement of heavy atom (all oscillators at LA energy, 300 K) = 0.00454 nm
rms displacement / bond length = 1.85 %
```
